# Joining Slices of a Wire with Evanescent Modes: Scattering versus Transfer Matrices: a program that tests the result

```python
"""
Result under test: scattering matrices composed plane by plane give the exact
S matrix of a wire with open and closed (evanescent) modes and keep the flux
to rounding error, while the transfer-matrix product loses it at a rate set
by exp(kappa_max * length).

Model: hard-wall wire, planes S_j(y) delta(x - x_j), free electrons between.
k[n]    : wave number along the wire (1/nm), i*kappa for a closed mode
u       : (2m/hbar^2) <m|S_j|n>, coupling matrix of one plane (1/nm)
S tuple : (r, tp, t, rp); left out = r a + tp d, right out = t a + rp d
Lengths in nm, energies in eV.
"""
import numpy as np
from numpy.linalg import solve
from scipy import constants as sc
from scipy.linalg import expm
from mpmath import mp

MASS_FACTOR = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18   # 1/(eV nm^2)
WIDTH, HEIGHT = 6.0, 6.0
E_FERMI, S_MEAN, RIPPLE = 7.0, 0.5, 0.3
GAPS = [5.3, 6.9, 6.1, 7.4]
N_MODES = 40
LENGTH = sum(GAPS)
COEFFS = [[RIPPLE * np.sin(j * q * q) for q in range(1, 13)]
          for j in range(1, 6)]


def wave_numbers(ksq, n, width=WIDTH):
    return np.sqrt(ksq - (np.arange(1, n + 1) * np.pi / width)**2 + 0j)


def coupling(coeff, n):
    m = np.arange(1, n + 1)
    diff = abs(m[:, None] - m)
    total = m[:, None] + m
    shape = np.eye(n)
    for q, c in enumerate(coeff, 1):
        shape = shape + 0.5 * c * ((diff == q) * 1.0 - (total == q) * 1.0)
    return MASS_FACTOR * S_MEAN * shape


def plane(k, u):
    t = solve(np.diag(2j * k) - u, np.diag(2j * k))
    r = t - np.eye(len(k))
    return r, t, t, r


def compose(left, right, phase):
    """Join two scatterers separated by a gap with factors phase[n]."""
    r_a, tp_a, t_a, rp_a = left
    r_b, tp_b, t_b, rp_b = right
    t_a = phase[:, None] * t_a
    tp_a = tp_a * phase
    rp_a = phase[:, None] * rp_a * phase
    n = len(phase)
    x = solve(np.eye(n) - rp_a @ r_b, np.hstack([t_a, rp_a @ tp_b]))
    x1, x2 = x[:, :n], x[:, n:]
    return (r_a + tp_a @ (r_b @ x1), tp_a @ (tp_b + r_b @ x2),
            t_b @ x1, rp_b + t_b @ x2)


def chain(k, us, gaps):
    s = plane(k, us[0])
    for u, gap in zip(us[1:], gaps):
        s = compose(s, plane(k, u), np.exp(1j * k * gap))
    return s


def transfer(k, us, gaps):
    """Direct transfer-matrix product; returns rp and tp."""
    n = len(k)
    total = np.eye(2 * n, dtype=complex)
    for j, u in enumerate(us):
        if j:
            grow = np.exp(np.concatenate([1j * k, -1j * k]) * gaps[j - 1])
            total = grow[:, None] * total
        g = u / (2j * k[:, None])
        one = np.eye(n)
        total = np.block([[one + g, g], [-g, one - g]]) @ total
    m12, m22 = total[:n, n:], total[n:, n:]
    return solve(m22.T, m12.T).T, solve(m22, np.eye(n))


def flux_block(k, x):
    is_open = k.imag == 0
    root = np.sqrt(k.real[is_open])
    return x[np.ix_(is_open, is_open)] * root[:, None] / root


def flux_error(k, rp, tp):
    a, b = flux_block(k, rp), flux_block(k, tp)
    q = a.conj().T @ a + b.conj().T @ b - np.eye(len(a))
    return np.max(abs(q))


def transmission(k, t):
    return float(np.sum(abs(flux_block(k, t))**2))


def height_subbands(ksq):
    p = 1
    while ksq - (p * np.pi / HEIGHT)**2 > (np.pi / WIDTH)**2:
        yield ksq - (p * np.pi / HEIGHT)**2
        p += 1


def wire_sum(ksq, us, gaps, keep_closed=True):
    """Total transmission of the 3D wire and its number of open modes."""
    total, count = 0.0, 0
    for part in height_subbands(ksq):
        k = wave_numbers(part, len(us[0]))
        n_open = int(np.sum(k.imag == 0))
        n = len(k) if keep_closed else n_open
        s = chain(k[:n], [u[:n, :n] for u in us], gaps)
        total += transmission(k[:n], s[2])
        count += n_open
    return total, count


def incoherent_sum(ksq, us):
    total = 0.0
    for part in height_subbands(ksq):
        k = wave_numbers(part, len(us[0]))
        probs = [tuple(abs(flux_block(k, x))**2 for x in plane(k, u))
                 for u in us]
        s = probs[0]
        for nxt in probs[1:]:
            s = compose(s, nxt, np.ones(len(s[0])))
        total += float(np.sum(s[2]))
    return total


ksq_f = MASS_FACTOR * E_FERMI
ksq_1 = ksq_f - (np.pi / HEIGHT)**2          # lowest height mode
us = [coupling(c, N_MODES) for c in COEFFS]
k = wave_numbers(ksq_1, N_MODES)

# --- coupling matrix against quadrature of its definition
nodes, weights = np.polynomial.legendre.leggauss(150)
y = 0.5 * WIDTH * (nodes + 1)
strength = S_MEAN * (1 + sum(c * np.cos(q * np.pi * y / WIDTH)
                             for q, c in enumerate(COEFFS[1], 1)))
modes = np.sqrt(2 / WIDTH) * np.sin(
    np.outer(np.arange(1, N_MODES + 1), y) * np.pi / WIDTH)
quad = MASS_FACTOR * (modes * (strength * weights * WIDTH / 2)) @ modes.T
assert np.max(abs(quad - us[1])) < 1e-9

# --- many planes against the coupled differential equations of a thick slice
n_s, w_s, thick = 8, 1.0, 0.3
k_s = wave_numbers(ksq_1, n_s, w_s)
us_s = [coupling(c, n_s) for c in COEFFS]
one, zero = np.eye(n_s), np.zeros((n_s, n_s))
evolve = expm(thick * np.block([[zero, one],
                                [us_s[0] / thick - np.diag(k_s**2), zero]]))
out_r = np.vstack([one, np.diag(1j * k_s)])
out_l = np.vstack([one, np.diag(-1j * k_s)])
t_ode = solve(np.hstack([out_r, -evolve @ out_l]), evolve @ out_r)[:n_s]
slice_err = []
for n_sub in (20, 40):
    h = thick / n_sub
    t_sub = chain(k_s, [us_s[0] / n_sub] * n_sub, [h] * (n_sub - 1))[2]
    pad = np.exp(0.5j * k_s * h)
    slice_err.append(np.max(abs(pad[:, None] * t_sub * pad - t_ode)))
slice_ratio = slice_err[0] / slice_err[1]
assert 3.5 < slice_ratio < 4.5 and slice_err[1] < 0.02

# --- composition against one global Lippmann-Schwinger solution
s_full = chain(k, us, GAPS)
x_pos = np.concatenate([[0.0], np.cumsum(GAPS)])
n_pl = len(us)
big = np.eye(n_pl * N_MODES, dtype=complex)
for i in range(n_pl):
    for j in range(n_pl):
        green = np.exp(1j * k * abs(x_pos[i] - x_pos[j])) / (2j * k)
        big[i * N_MODES:(i + 1) * N_MODES,
            j * N_MODES:(j + 1) * N_MODES] -= green[:, None] * us[j]
source = np.vstack([np.diag(np.exp(1j * k * x)) for x in x_pos])
psi = solve(big, source)
ls_diff = max(np.max(abs(psi[-N_MODES:] - s_full[2])),
              np.max(abs(psi[:N_MODES] - np.eye(N_MODES) - s_full[0])))
assert ls_diff < 1e-9
assert np.max(abs(s_full[1] / k - (s_full[2] / k).T)) < 1e-10

# --- same transfer product with many digits, narrow wire
kappa_s = k_s[-1].imag
digits_lost = kappa_s * LENGTH / np.log(10)
mp.dps = int(digits_lost) + 40
k_mp = [mp.sqrt(mp.mpc(ksq_1 - (m * np.pi / w_s)**2))
        for m in range(1, n_s + 1)]
m_tot = mp.eye(2 * n_s)
for j, u in enumerate(us_s):
    if j:
        step = mp.zeros(2 * n_s)
        for i in range(n_s):
            arg = mp.mpc(0, 1) * k_mp[i] * mp.mpf(GAPS[j - 1])
            step[i, i], step[n_s + i, n_s + i] = mp.exp(arg), mp.exp(-arg)
        m_tot = step * m_tot
    kick = mp.eye(2 * n_s)
    for a in range(n_s):
        for b in range(n_s):
            g = mp.mpf(float(u[a, b])) / (mp.mpc(0, 2) * k_mp[a])
            kick[a, b] += g
            kick[a, n_s + b] += g
            kick[n_s + a, b] -= g
            kick[n_s + a, n_s + b] -= g
    m_tot = kick * m_tot
tp_mp = mp.inverse(m_tot[n_s:, n_s:])
rp_mp = m_tot[:n_s, n_s:] * tp_mp
s_small = chain(k_s, us_s, GAPS)


def to_numpy(mat):
    return np.array([[complex(z) for z in row] for row in mat.tolist()])


mp_diff = max(np.max(abs(to_numpy(tp_mp) - s_small[1])),
              np.max(abs(to_numpy(rp_mp) - s_small[3])))
assert mp_diff < 1e-9

# --- growth of the flux error with the distance of two planes
n_g = 32
k_g = wave_numbers(ksq_1, n_g)
pair = [u[:n_g, :n_g] for u in us[:2]]
dist = np.arange(1.5, 3.26, 0.25)
err_tm, err_sm = [], []
for d in dist:
    err_tm.append(flux_error(k_g, *transfer(k_g, pair, [d])))
    s = chain(k_g, pair, [d])
    err_sm.append(flux_error(k_g, s[3], s[1]))
growth = np.polyfit(dist, np.log(err_tm), 1)[0]
kappa_g = k_g[-1].imag
assert abs(growth / kappa_g - 1) < 0.2
assert max(err_sm) < 1e-11

# --- both methods along the wire, conditioning, and a long wire
along = []
worst_cond = 0.0
s = plane(k, us[0])
for j in range(1, n_pl):
    ph = np.exp(1j * k * GAPS[j - 1])
    nxt = plane(k, us[j])
    loop = np.eye(N_MODES) - (ph[:, None] * s[3] * ph) @ nxt[0]
    worst_cond = max(worst_cond, np.linalg.cond(loop))
    s = compose(s, nxt, ph)
    rp_t, tp_t = transfer(k, us[:j + 1], GAPS[:j])
    along.append((j + 1, flux_error(k, s[3], s[1]),
                  flux_error(k, rp_t, tp_t), transmission(k, s[1]),
                  transmission(k, tp_t)))
assert all(row[1] < 1e-11 and row[2] > 1e-2 for row in along)
s_long = chain(k, us * 40, ((GAPS + [6.0]) * 40)[:-1])
err_long = flux_error(k, s_long[3], s_long[1])
assert err_long < 1e-9
one_plane = plane(k, us[0])
full_defect = np.max(abs(one_plane[0].conj().T @ one_plane[0]
                         + one_plane[2].conj().T @ one_plane[2]
                         - np.eye(N_MODES))[-1])
assert full_defect > 1e-2

# --- probability composition equals the phase average (one channel)
k1 = np.array([5.0 + 0j])
p1, p2 = plane(k1, np.array([[7.0]])), plane(k1, np.array([[9.0]]))
avg = np.mean([abs(compose(p1, p2, np.array([np.exp(1j * f)]))[2][0, 0])**2
               for f in np.arange(200) * np.pi / 100])
prob = compose(tuple(abs(x)**2 for x in p1), tuple(abs(x)**2 for x in p2),
               np.ones(1))[2][0, 0]
assert abs(avg - prob) < 1e-10

# --- conductance of the 3D wire and the neglected effects
g_quantum = 2 * sc.e**2 / sc.h
t_wire, n_open_3d = wire_sum(ksq_f, us, GAPS)
t_more, _ = wire_sum(ksq_f, [coupling(c, 60) for c in COEFFS], GAPS)
t_open, _ = wire_sum(ksq_f, us, GAPS, keep_closed=False)
shift = abs(t_more / t_wire - 1)
assert shift < 5e-3
assert abs(t_open / t_more - 1) > 3 * shift
t_inc = incoherent_sum(ksq_f, us)


def thermal(points, temperature=300.0):
    occ = (np.arange(points) + 0.5) / points
    energies = E_FERMI + sc.k * temperature / sc.e * np.log(1 / occ - 1)
    return np.mean([wire_sum(MASS_FACTOR * e, us, GAPS)[0]
                    for e in energies])


t_300, t_300_coarse = thermal(16), thermal(8)
n_sub, gb_thick = 6, 0.3
h = gb_thick / n_sub
us_thick, gaps_thick = [], []
for j, u in enumerate(us):
    us_thick += [u / n_sub] * n_sub
    gaps_thick += [h] * (n_sub - 1)
    if j < len(GAPS):
        gaps_thick.append(GAPS[j] - gb_thick + h)
t_thick, _ = wire_sum(ksq_f, us_thick, gaps_thick)
mass_ratio = 1.4
t_mass, _ = wire_sum(ksq_f, [mass_ratio * u for u in us], GAPS)

k_fermi = np.sqrt(ksq_f)
density = (k_fermi * 1e9)**3 / (3 * np.pi**2)


def drude_resistance(path_nm):
    sigma = density * sc.e**2 * path_nm * 1e-9 / (sc.hbar * k_fermi * 1e9)
    return LENGTH * 1e-9 / (sigma * WIDTH * HEIGHT * 1e-18)


def ohm(t):
    return 1 / (g_quantum * t)


path_phonon = 40.0
u_mean = MASS_FACTOR * S_MEAN
refl = u_mean**2 / (u_mean**2 + 4 * ksq_f)
assert abs(refl - abs(plane(np.array([k_fermi + 0j]),
                            np.array([[u_mean]]))[0][0, 0])**2) < 1e-12

print(f"core width, height: {WIDTH}, {HEIGHT} nm")
print(f"Fermi energy: {E_FERMI} eV; k_F: {k_fermi:.3f} 1/nm")
print(f"2m/hbar^2: {MASS_FACTOR:.3f} 1/(eV nm^2)")
print(f"plane gaps: {GAPS} nm; total length: {LENGTH:.1f} nm")
print(f"mean plane strength: {S_MEAN} eV nm; ripple factor: {RIPPLE}")
print(f"normal reflection of uniform plane: {refl:.3f}")
print(f"lowest height mode: open {int(np.sum(k.imag == 0))}, "
      f"kept {N_MODES}")
print(f"largest kappa of kept modes: {k[-1].imag:.2f} 1/nm")
print(f"thick slice, error with 20, 40 planes: {slice_err[0]:.2e}, "
      f"{slice_err[1]:.2e}; ratio {slice_ratio:.2f}")
print(f"composition minus global solution, max: {ls_diff:.1e}")
print(f"narrow test wire: width {w_s} nm, modes {n_s}, "
      f"open {int(np.sum(k_s.imag == 0))}")
print(f"  kappa_max {kappa_s:.2f} 1/nm; estimated digits lost {digits_lost:.0f}; "
      f"digits used {mp.dps}")
print(f"  composition minus many-digit transfer: {mp_diff:.1e}")
print(f"two planes, {n_g} modes: distance nm, flux error transfer, composed")
for d, a, b in zip(dist, err_tm, err_sm):
    print(f"  {d:.2f}  {a:.1e}  {b:.1e}")
print(f"fitted growth rate: {growth:.2f} 1/nm; kappa_max: {kappa_g:.2f} 1/nm")
print("wire, lowest height mode: planes, flux error composed, transfer, T composed, transfer")
for row in along:
    print(f"  {row[0]}  {row[1]:.1e}  {row[2]:.1e}  {row[3]:.4f}  {row[4]:.3e}")
print(f"largest condition number in composition, lowest height mode: {worst_cond:.2f}")
print(f"flux error composed, {40 * n_pl} planes: {err_long:.1e}")
print(f"unitarity defect of full matrix, closed mode: {full_defect:.3f}")
print(f"3D wire: open modes {n_open_3d}, total transmission {t_wire:.3f}")
print(f"conductance: {g_quantum * t_wire * 1e3:.3f} mS")
print(f"resistance: {ohm(t_wire):.2f} ohm; "
      f"without boundaries: {ohm(n_open_3d):.2f} ohm")
print(f"relative shift, 40 to 60 modes: {t_more / t_wire - 1:.2e}")
print(f"resistance, open modes only: {ohm(t_open):.2f} ohm")
print(f"resistance, phase-incoherent: {ohm(t_inc):.2f} ohm")
print(f"resistance, 300 K smearing, 16 energies: {ohm(t_300):.2f} ohm; "
      f"8: {ohm(t_300_coarse):.2f} ohm")
print(f"resistance, boundaries {gb_thick} nm thick: {ohm(t_thick):.2f} ohm")
print(f"resistance, mass ratio {mass_ratio} at same k_F: "
      f"{ohm(t_mass):.2f} ohm")
print(f"added by phonons, path {path_phonon:.0f} nm (rough): "
      f"{drude_resistance(path_phonon):.1f} ohm")
print(f"added by diffuse walls, path = width (rough): "
      f"{drude_resistance(WIDTH):.0f} ohm")
print("all good")
```

Output:

```
core width, height: 6.0, 6.0 nm
Fermi energy: 7.0 eV; k_F: 13.555 1/nm
2m/hbar^2: 26.247 1/(eV nm^2)
plane gaps: [5.3, 6.9, 6.1, 7.4] nm; total length: 25.7 nm
mean plane strength: 0.5 eV nm; ripple factor: 0.3
normal reflection of uniform plane: 0.190
lowest height mode: open 25, kept 40
largest kappa of kept modes: 15.97 1/nm
thick slice, error with 20, 40 planes: 8.59e-04, 2.15e-04; ratio 4.00
composition minus global solution, max: 6.7e-14
narrow test wire: width 1.0 nm, modes 8, open 4
  kappa_max 21.17 1/nm; estimated digits lost 236; digits used 276
  composition minus many-digit transfer: 1.1e-14
two planes, 32 modes: distance nm, flux error transfer, composed
  1.50  1.0e-11  8.9e-16
  1.75  1.5e-10  6.7e-16
  2.00  9.9e-10  1.1e-15
  2.25  9.9e-09  6.7e-16
  2.50  2.2e-07  1.1e-15
  2.75  8.8e-07  8.9e-16
  3.00  2.8e-05  8.9e-16
  3.25  1.8e-04  8.9e-16
fitted growth rate: 9.58 1/nm; kappa_max: 9.86 1/nm
wire, lowest height mode: planes, flux error composed, transfer, T composed, transfer
  2  8.9e-16  1.3e+23  14.1578  9.183e+00
  3  1.3e-15  1.9e+115  10.9151  3.443e+03
  4  1.8e-15  6.1e+143  9.4663  2.567e+04
  5  2.0e-15  6.0e+158  8.7314  6.004e-01
largest condition number in composition, lowest height mode: 5.43
flux error composed, 200 planes: 5.6e-14
unitarity defect of full matrix, closed mode: 0.375
3D wire: open modes 498, total transmission 137.909
conductance: 10.685 mS
resistance: 93.59 ohm; without boundaries: 25.92 ohm
relative shift, 40 to 60 modes: 5.86e-05
resistance, open modes only: 96.09 ohm
resistance, phase-incoherent: 91.49 ohm
resistance, 300 K smearing, 16 energies: 95.58 ohm; 8: 95.07 ohm
resistance, boundaries 0.3 nm thick: 48.91 ohm
resistance, mass ratio 1.4 at same k_F: 143.44 ohm
added by phonons, path 40 nm (rough): 11.8 ohm
added by diffuse walls, path = width (rough): 79 ohm
all good
```
